Optimum spacer length from the resistance-capacitance trade-off

Lecturer: A spacer of length L separates the gate of a MOSFET from each of its two contacts. A longer spacer adds series resistance and removes capacitance, and we want the L that makes the switching delay least. The circuit comes first. A driver transistor discharges a node to ground. The node consists of the driver's drain contact and the gate of an identical load transistor. During the discharge the driver's gate and source contact, and both contacts of the load transistor, sit at fixed potentials. The wires have no resistance.

Student: Then you will say the delay is RC. Why should I accept that for a transistor?

Lecturer: Because of two premises. The conducting driver is a linear resistor R between the node and ground, and the node has a capacitance C that does not depend on voltage. The current V/R removes the charge CV, so

C dV/dt = −V/R, which gives V(t) = V₀ exp(−t/(RC)).

Setting V = V₀/2 gives the delay t½ = RC ln 2.

Student: And if the next stage switches at some other fraction of V₀?

Lecturer: For a fixed fraction f between 0 and 1, ln 2 becomes ln(1/f). That factor is positive and does not contain L. So the L that minimises τ = RC minimises the delay for each such f.

Student: Fine. Where does L enter R?

Lecturer: Under each spacer the current crosses a doped extension of length L and width W. Take its sheet resistance Rs as uniform and the current as flowing straight along L. One extension then has resistance Rs L/W. The source-side and drain-side extensions are in series, so together they contribute rL with r = 2Rs/W. The channel and the two contact interfaces contribute R₀, which we take as independent of L at fixed gate length and gate bias. Hence

(1) R = R₀ + rL.

Student: Now the capacitance. You will treat the gate sidewall and the contact as parallel plates?

Lecturer: Yes, as a premise: facing plates of height H and width W, a gap L filled completely by a spacer of permittivity ε, and a uniform field between them. With charge Q on a plate, Gauss's law gives the field Q/(εWH). Multiplying by L gives the voltage QL/(εWH), so one pair of plates has capacitance εWH/L.

Student: Each transistor has two such pairs, and there are two transistors. Do I count four?

Lecturer: Count the pairs that have one plate on the switching node and the other at a fixed potential. In the driver, the drain contact belongs to the node and faces a fixed gate: one pair. On the driver's source side both plates are fixed, so that pair draws no charge from the node. In the load transistor the gate belongs to the node and faces two fixed contacts: two pairs. The total facing area is A = 3WH. Writing k = εA, and C₀ for all capacitance of the node that does not depend on L, we have

(2) C = C₀ + k/L.

The four constants R₀, r, C₀ and k are positive.

Student: R rises with L while C falls. Why can't their product simply keep falling, or keep rising?

Lecturer: Multiply (1) by (2):

(3) τ = R₀C₀ + rk + rC₀L + R₀k/L.

As L goes to zero, the last term grows without bound. As L goes to infinity, the third term does. Neither extreme can be best.

Student: The term rk bothers me. It comes from the two spacer contributions, yet it has no L in it.

Lecturer: It is the product of rL and k/L, and the length cancels. Extension resistance charging spacer capacitance therefore costs the same at every length. The choice of L acts on the two cross terms: extension resistance charging C₀, and R₀ charging the spacer capacitance.

Student: So set the derivative to zero?

Lecturer: We can avoid asking whether a stationary point is a minimum by completing the square. For positive L,

rC₀L + R₀k/L = [√(rC₀L) − √(R₀k/L)]² + 2√(R₀C₀rk).

To check it, expand the square. It gives the two terms on the left minus 2√(rC₀L · R₀k/L). The L cancels under that root, leaving −2√(R₀C₀rk), which the last term restores.

Student: And the square cannot be negative.

Lecturer: Right. The sum is least when the square vanishes, which requires rC₀L = R₀k/L, or L² = R₀k/(rC₀). There is one positive solution:

(4) L* = √(R₀k/(rC₀)).

Putting the least value of the sum into (3) gives

τmin = R₀C₀ + rk + 2√(R₀C₀rk),

and this is a perfect square:

(5) τmin = [√(R₀C₀) + √(rk)]².

Student: Suppose fabrication forbids spacers as short as L*. Is the shortest permitted one then best, or could a longer one win?

Lecturer: Here the derivative helps. From (3),

dτ/dL = rC₀ − R₀k/L².

It is negative below L* and positive above it. If the permitted lengths start at some Lmin above L*, τ rises throughout that range and Lmin is best. If they start at or below L* and have no upper bound, L* itself is available and is best.

Student: Formula (4) has four constants in it. Is there a way to see what it means?

Lecturer: Divide the condition rC₀L* = R₀k/L* by R₀C₀:

(6) rL*/R₀ = (k/L*)/C₀ = s, with s = √(rk/(R₀C₀)).

The value of s follows because the two equal ratios have the product rk/(R₀C₀). At the optimum the spacer raises the resistance and the capacitance by the same fraction s. Then R = R₀(1 + s) and C = C₀(1 + s), so τmin = R₀C₀(1 + s)², which is (5) again.

Student: Now the material. I put k = εA into (4) and read off that L* is proportional to √ε. Is that safe?

Lecturer: It is, provided R₀, r, C₀ and A stay fixed when ε changes:

(7) L* = √(R₀A/(rC₀)) · √ε.

Dividing the permittivity by four then halves the optimum length.

Student: But part of C₀ could be fringing field that runs through the same spacer. Then C₀ changes with ε too.

Lecturer: Then (7) has to be modified. Let C₀ = Ca + εb, with Ca and b positive and independent of both ε and L. At a given ε the minimisation is unchanged, so (4) still holds and

L* = √(R₀εA/(r(Ca + εb))).

Take the logarithm and differentiate with respect to ln ε:

d ln L*/d ln ε = ½[1 − εb/(Ca + εb)] = ½ Ca/(Ca + εb).

This lies between 0 and ½. The optimum still grows with ε, but more slowly than √ε. The square-root law belongs to the premise b = 0, which we keep from here on.

Student: Does the minimum delay also scale as √ε?

Lecturer: No. By (5) it is the root of the delay that is linear in √ε:

√τmin = √(R₀C₀) + √(rA) · √ε.

Lowering ε reduces the minimum delay, but the part R₀C₀ remains.

Student: Then suppose I replace a solid spacer by air and leave its length alone. What do I lose by not re-optimising?

Lecturer: Write L = xL*, where L* is the optimum for the new permittivity. By (4), rC₀L* and R₀k/L* both equal √(R₀C₀rk), so the two cross terms in (3) become x√(R₀C₀rk) and √(R₀C₀rk)/x. Subtracting τmin gives

(8) τ(xL*) − τmin = √(R₀C₀rk) · (x + 1/x − 2).

The bracket equals (√x − 1/√x)², so it is never negative. It is also unchanged when x is replaced by 1/x: a spacer twice too long costs as much as one half as long as it should be.

Student: Let's put numbers in, for an air spacer.

Lecturer: We take a model transistor pair in which every parameter is assumed. The air has relative permittivity 1, so ε = ε₀. The width is W = 1000 nm, the plate height H = 40 nm and the extension sheet resistance Rs = 1000 Ω per square. The parts that do not depend on L are R₀ = 300 Ω and C₀ = 1 fF.

Student: Then r = 2Rs/W = 2.00 Ω/nm, and k = 3ε₀WH = 1.06 fF·nm.

Lecturer: Formula (4) now gives L* = 12.6 nm. At that length the two extensions add rL* = 25.2 Ω, and the spacer plates add k/L* = 0.0842 fF.

Student: Against R₀ the first is 8.42 percent, and against C₀ the second is 8.42 percent. They agree, as (6) demands.

Lecturer: The totals are R = 325 Ω and C = 1.08 fF, so τmin = 0.3526 ps. The delay to half the starting voltage is τmin ln 2 = 0.244 ps.

Student: And my unchanged length? Say the solid spacer had an assumed relative permittivity of 4 and had been set to its own optimum.

Lecturer: By (7) its length was 25.2 nm, so x = 2.0 for air. With the solid in place, τ was 0.4095 ps. Replacing it by air at the same length lowers τ to 0.3652 ps, because R is unchanged and C is smaller. Shortening the air spacer to L* removes the remaining excess given by (8), 12.6 fs, and brings this model to its minimum of 0.3526 ps.